# Surface Strain, Adsorbate Chemical Potential and Surface Stress: a Maxwell Relation: verification in Python

```python
# RESULT UNDER TEST: at fixed temperature and fixed reference area A0,
#   (d mu / d eps_ij) at fixed n  =  (d tau_ij / d n) at fixed strain.
# mu: adsorbate chemical potential (eV); eps_ij: in-plane strain;
# n: adsorbates per reference area (nm^-2); tau_ij: surface stress, tensile
# positive (eV/nm^2 or N/m); theta: occupied fraction of adsorption sites.
# Models: relaxed atomistic slab, enumerated lattice gas, mobile ideal gas.
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, brentq
from scipy.special import logsumexp

K_B = const.k / const.e                 # eV/K
TO_N_PER_M = const.e * 1e18             # N/m per eV/nm^2
SPACING = 0.277                         # nm, distance between like sites
TEMPERATURE = 500.0                     # K
KT = K_B * TEMPERATURE
SITE_ENERGY = -1.0                      # eV, relative to half a gas molecule
SITE_COUPLING = -1.5                    # eV per unit strain component
REPULSION = 0.15                        # eV at nearest-neighbour distance
DECAY = 0.1                             # nm
STRAIN = 0.01                           # equibiaxial strain of the example
THETA = 0.25
SITE_DENSITY = 2 / (np.sqrt(3) * SPACING**2)

# ---------------- relaxed slab with pair forces, zero temperature -----------
A1 = SPACING * np.array([1.0, 0.0, 0.0])
A2 = SPACING * np.array([0.5, np.sqrt(3) / 2, 0.0])
IMAGES = np.array([2 * i * A1 + 2 * j * A2
                   for i in range(-2, 3) for j in range(-2, 3)])
LENGTH_UNIT = 0.005                     # nm, scale of the minimizer variables


def build_slab(layers, adsorbates):
    """Close-packed slab, four atoms per layer, adsorbates in hollows."""
    atoms = []
    for k in range(layers):
        shift = k * (A1 + A2) / 3
        shift = shift + np.array([0, 0, k * SPACING * np.sqrt(2 / 3)])
        atoms += [i * A1 + j * A2 + shift for i in range(2) for j in range(2)]
    top = (layers - 1) * SPACING * np.sqrt(2 / 3)
    for i in range(adsorbates):
        atoms.append(i * A1 + layers * (A1 + A2) / 3
                     + np.array([0, 0, top + 0.12]))
    kind = np.array([0] * (4 * layers) + [1] * adsorbates)
    return np.array(atoms), kind


def slab_energy(positions, kind, ex, ey):
    """Energy (eV), gradient (eV/nm), and xx virial (eV)."""
    pair = kind[:, None] + kind[None, :]        # 0 metal, 1 mixed, 2 adsorbate
    depth = np.array([0.5, 1.0, REPULSION])[pair][:, :, None]
    alpha = np.array([25.0, 20.0, 0.5 / DECAY])[pair][:, :, None]
    r0 = np.array([0.277, 0.20, SPACING])[pair][:, :, None]
    attraction = np.array([2.0, 2.0, 0.0])[pair][:, :, None]
    images = IMAGES * np.array([1 + ex, 1 + ey, 1.0])
    delta = positions[:, None, None, :] - positions[None, :, None, :] - images
    r = np.sqrt((delta**2).sum(axis=-1))
    itself = r < 1e-9
    r = np.where(itself, 1.0, r)
    decay = np.exp(-alpha * (r - r0))
    phi = np.where(itself, 0.0, depth * (decay**2 - attraction * decay))
    slope = np.where(itself, 0.0,
                     depth * alpha * (-2 * decay**2 + attraction * decay))
    gradient = ((slope / r)[..., None] * delta).sum(axis=(1, 2))
    virial = 0.5 * (slope * delta[..., 0]**2 / r).sum()
    return 0.5 * phi.sum(), gradient, virial


def relax(start, kind, ex=0.0, ey=0.0):
    origin = start * np.array([1 + ex, 1 + ey, 1.0])

    def objective(u):
        e, g, _ = slab_energy(origin + LENGTH_UNIT * u.reshape(-1, 3),
                              kind, ex, ey)
        return e, LENGTH_UNIT * g.ravel()
    found = minimize(objective, np.zeros(origin.size), jac=True,
                     method="BFGS", options={"gtol": 1e-7})
    final = origin + LENGTH_UNIT * found.x.reshape(-1, 3)
    energy, gradient, virial = slab_energy(final, kind, ex, ey)
    assert np.abs(gradient).max() * LENGTH_UNIT < 2e-6
    return energy, virial, final


step = 2e-4
slab = []
for count in range(3):
    start, kind = build_slab(4, count)
    energy, virial, relaxed = relax(start, kind)
    plus = relax(relaxed, kind, step)[0]
    minus = relax(relaxed, kind, -step)[0]
    slab.append((energy, virial, (plus - minus) / (2 * step), relaxed, kind))
slab_mu_slope = [slab[i + 1][2] - slab[i][2] for i in range(2)]
slab_stress_step = [slab[i + 1][1] - slab[i][1] for i in range(2)]
# Central-difference truncation and residual forces are below 1e-3 eV.
assert np.allclose(slab_mu_slope, slab_stress_step, rtol=0, atol=1e-3)

thick = [relax(*build_slab(6, count))[1] for count in range(2)]
thick_step = thick[1] - thick[0]
bulk_change = thick[0] - slab[0][1]
# The bulk part changes with thickness, the adsorbate part hardly does.
assert abs(thick_step - slab_stress_step[0]) < 0.05 * abs(bulk_change)

adsorption = {}
for e in (-STRAIN, 0.0, STRAIN):
    energies = [relax(slab[c][3], slab[c][4], e, e)[0] for c in range(2)]
    adsorption[e] = energies[1] - energies[0]
quadratic = 0.5 * (adsorption[STRAIN] + adsorption[-STRAIN]
                   - 2 * adsorption[0.0])


# ---------------- lattice gas, every configuration counted ------------------
def count_configurations(nx, ny):
    """Degeneracy against particle number and bonds along x / diagonals."""
    sites = nx * ny
    states = np.arange(2**sites)
    occupied = [((states >> s) & 1).astype(np.uint8) for s in range(sites)]
    number = sum(occupied)
    along_x = np.zeros(len(states), np.uint8)
    diagonal = np.zeros(len(states), np.uint8)
    for i in range(nx):
        for j in range(ny):
            here = occupied[i + nx * j]
            up = nx * ((j + 1) % ny)
            along_x += here & occupied[(i + 1) % nx + nx * j]
            diagonal += here & occupied[i + up]
            diagonal += here & occupied[(i - 1) % nx + up]
    key = (number.astype(np.int64) * (sites + 1) + along_x) * (2 * sites + 1)
    degeneracy = np.bincount(key + diagonal)
    used = np.flatnonzero(degeneracy)
    rest, diag = np.divmod(used, 2 * sites + 1)
    num, bx = np.divmod(rest, sites + 1)
    return sites, num, bx, diag, np.log(degeneracy[used])


def repulsion(r):
    return REPULSION * np.exp(-(r - SPACING) / DECAY)


def gas_energy(gas, ex, ey):
    """Energies and their mechanical strain derivatives (eV)."""
    _, num, bx, diag, _ = gas
    rx = SPACING * (1 + ex)
    rd = SPACING * np.sqrt((1 + ex)**2 / 4 + 3 * (1 + ey)**2 / 4)
    fx, fd = -repulsion(rx) / DECAY, -repulsion(rd) / DECAY
    energy = (num * (SITE_ENERGY + SITE_COUPLING * (ex + ey))
              + bx * repulsion(rx) + diag * repulsion(rd))
    dxx = (num * SITE_COUPLING + bx * fx * SPACING
           + diag * fd * SPACING**2 * (1 + ex) / (4 * rd))
    dyy = (num * SITE_COUPLING
           + diag * fd * 3 * SPACING**2 * (1 + ey) / (4 * rd))
    return energy, dxx, dyy


def open_surface(gas, mu, ex=0.0, ey=0.0):
    """Coverage and stress per site (xx, yy; eV) at given mu."""
    energy, dxx, dyy = gas_energy(gas, ex, ey)
    logs = gas[4] + (mu * gas[1] - energy) / KT
    p = np.exp(logs - logsumexp(logs))
    return np.array([p @ gas[1], p @ dxx, p @ dyy]) / gas[0]


def mu_at(gas, theta, ex=0.0, ey=0.0):
    return brentq(lambda m: open_surface(gas, m, ex, ey)[0] - theta,
                  -4.0, 4.0, xtol=1e-14, rtol=1e-14)


def stress_at(gas, theta):
    return open_surface(gas, mu_at(gas, theta))[1:]


gas = count_configurations(4, 4)
h = 1e-4


def closed_surface(number, ex):
    energy, dxx, _ = gas_energy(gas, ex, 0.0)
    chosen = gas[1] == number
    logs = gas[4][chosen] - energy[chosen] / KT
    total = logsumexp(logs)
    return -KT * total, np.exp(logs - total) @ dxx[chosen]


free_slope = np.array([(closed_surface(m, h)[0] - closed_surface(m, -h)[0])
                       / (2 * h) for m in range(17)])
mean_force = np.array([closed_surface(m, 0.0)[1] for m in range(17)])
closed_error = np.abs(np.diff(free_slope) - np.diff(mean_force)).max()
assert closed_error < 1e-5

mu0 = mu_at(gas, THETA)
stress0 = stress_at(gas, THETA)
assert abs(stress0[0] - stress0[1]) < 1e-9
mu_slope_xx = (mu_at(gas, THETA, h) - mu_at(gas, THETA, -h)) / (2 * h)
mu_slope_bi = (mu_at(gas, THETA, h, h) - mu_at(gas, THETA, -h, -h)) / (2 * h)
stress_slope = (stress_at(gas, THETA + h)[0]
                - stress_at(gas, THETA - h)[0]) / (2 * h)
assert abs(mu_slope_xx - stress_slope) < 1e-5
assert abs(mu_slope_bi - 2 * stress_slope) < 1e-5
dilute_slope = stress_at(gas, 1e-5)[0] / 1e-5
assert abs(dilute_slope - SITE_COUPLING) < 1e-3
secant = stress0[0] / THETA

# Open surface: coverage response to strain and stress response to mu.
theta_slope = (open_surface(gas, mu0, h)[0]
               - open_surface(gas, mu0, -h)[0]) / (2 * h)
stress_mu = (open_surface(gas, mu0 + h)[1]
             - open_surface(gas, mu0 - h)[1]) / (2 * h)
assert abs(theta_slope + stress_mu) < 1e-4 * abs(stress_mu)


# Surface stress from the grand potential per actual area (per site here).
def gamma(ex):
    energy = gas_energy(gas, ex, 0.0)[0]
    total = logsumexp(gas[4] + (mu0 * gas[1] - energy) / KT)
    return -KT * total / gas[0] / (1 + ex)


gamma_slope = (gamma(h) - gamma(-h)) / (2 * h)
assert abs(gamma(0.0) + gamma_slope - stress0[0]) < 1e-6

# Fixed actual density requires theta to grow with the stretched area.
actual_slope = (mu_at(gas, THETA * (1 + h), h)
                - mu_at(gas, THETA * (1 - h), -h)) / (2 * h)
density_term = THETA * (mu_at(gas, THETA + h)
                        - mu_at(gas, THETA - h)) / (2 * h)
assert abs(actual_slope - stress_slope - density_term) < 1e-5

# ---------------- mobile ideal gas from summed box levels -------------------
quantum = np.arange(1, 80001, dtype=float)
LEVEL = 1e-8                            # lowest box level divided by kT


def box_log_sum(e):
    return np.log(np.exp(-LEVEL * quantum**2 / (1 + e)**2).sum())


mobile_fixed_n = -(box_log_sum(h) - box_log_sum(-h)) / (2 * h)
weights = np.exp(-LEVEL * quantum**2)
mobile_stress = (weights @ (-2 * LEVEL * quantum**2)) / weights.sum()
mobile_fixed_actual = mobile_fixed_n + (np.log1p(h) - np.log1p(-h)) / (2 * h)
assert abs(mobile_fixed_n - mobile_stress) < 1e-6
# The discrete box levels shift the classical value by about 6e-5.
assert abs(mobile_stress + 1) < 2e-4 and abs(mobile_fixed_actual) < 2e-4

# ---------------- finite strain and sizes of neglected effects --------------
shift = mu_at(gas, THETA, STRAIN, STRAIN) - mu0
linear_shift = 2 * stress_slope * STRAIN
assert abs(shift - linear_shift) < 0.05 * abs(shift)
theta_strained = open_surface(gas, mu0, STRAIN, STRAIN)[0]
theta_linear = THETA - 2 * stress_mu * STRAIN
actual_shift = mu_at(gas, THETA * (1 + STRAIN)**2, STRAIN, STRAIN) - mu0

larger = count_configurations(4, 5)
larger_shift = mu_at(larger, THETA, STRAIN, STRAIN) - mu_at(larger, THETA)

grid_i, grid_j = np.meshgrid(np.arange(-15, 16), np.arange(-15, 16))
distance = SPACING * np.sqrt(grid_i**2 + grid_j**2 + grid_i * grid_j)
far = distance[distance > 1.1 * SPACING]
far_shift = THETA * (repulsion(far * (1 + STRAIN)) - repulsion(far)).sum()

MODE = 0.05                             # eV, rough adsorbate vibration quantum
SOFTENING = 2.0                         # fractional softening per area strain


def vibration_free_energy(quantum_energy):
    return 3 * KT * np.log(2 * np.sinh(quantum_energy / (2 * KT)))


vibration_shift = (vibration_free_energy(MODE * (1 - SOFTENING * 2 * STRAIN))
                   - vibration_free_energy(MODE))
ATTEMPT = 1e13                          # 1/s, rough
desorption_time = np.exp(-2 * SITE_ENERGY / KT) / ATTEMPT
YOUNG, POISSON, THICKNESS = 170.0, 0.39, 10.0   # GPa, none, nm; rough
biaxial_modulus = YOUNG / (1 - POISSON)
stress_change = stress0[0] * SITE_DENSITY * TO_N_PER_M
self_strain = stress_change / (biaxial_modulus * THICKNESS)


def show(label, value, unit="", form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("Slab model, xx strain, 2x2 cell (generic pair forces)")
for i in range(2):
    show(f"  d[E({i+1})-E({i})]/d eps", slab_mu_slope[i], "eV")
    show(f"  A0[tau({i+1})-tau({i})] from virial", slab_stress_step[i], "eV")
show("  clean-slab virial, 4 layers", slab[0][1], "eV")
show("  clean-slab virial, 6 layers", thick[0], "eV")
show("  adsorbate virial change, 6 layers", thick_step, "eV")
print("Lattice gas inputs (rough, O on Pt(111)-like surface)")
show("  site spacing", SPACING, "nm", ".3f")
show("  site density", SITE_DENSITY, "nm^-2", ".3f")
show("  temperature", TEMPERATURE, "K", ".0f")
show("  kT", KT * 1e3, "meV", ".2f")
show("  site energy", SITE_ENERGY, "eV", ".2f")
show("  site energy per strain component", SITE_COUPLING, "eV", ".2f")
show("  neighbour repulsion", REPULSION, "eV", ".2f")
show("  repulsion decay length", DECAY, "nm", ".2f")
show("  coverage", THETA, "", ".2f")
show("  equibiaxial strain", STRAIN * 100, "%", ".1f")
print("Maxwell relation and worked example")
show("  largest closed-cell mismatch, all N", closed_error, "eV", ".1e")
show("  adsorbate density n", THETA * SITE_DENSITY, "nm^-2", ".3f")
show("  mu at zero strain", mu0, "eV")
show("  adsorption-induced stress", stress_change, "N/m")
show("  d mu/d eps_xx at fixed n", mu_slope_xx, "eV", ".5f")
show("  d tau_xx/d n at fixed strain", stress_slope, "eV", ".5f")
show("  d mu/d eps, equibiaxial", mu_slope_bi, "eV", ".5f")
show("  dilute-limit d tau_xx/d n", dilute_slope, "eV", ".5f")
show("  secant tau change / n", secant, "eV", ".5f")
show("  mu shift, direct", shift * 1e3, "meV", ".3f")
show("  mu shift, linear from stress slope", linear_shift * 1e3, "meV", ".3f")
show("  mu shift, linear from secant", 2e3 * secant * STRAIN, "meV", ".3f")
show("  strained coverage at fixed mu, direct", theta_strained, "", ".5f")
show("  strained coverage at fixed mu, linear", theta_linear, "", ".5f")
show("  d mu/d eps_xx at fixed actual density", actual_slope, "eV", ".5f")
show("  density term Gamma d mu/d Gamma", density_term, "eV", ".5f")
show("  mu shift at fixed actual density", actual_shift * 1e3, "meV", ".3f")
show("  mobile gas slope at fixed n", mobile_fixed_n, "kT", ".5f")
show("  mobile gas slope, fixed actual density", mobile_fixed_actual, "kT",
     ".5f")
print("Sizes of neglected effects at the example strain")
show("  mu shift in larger 4x5 cell", larger_shift * 1e3, "meV", ".3f")
show("  farther neighbours, mean field", far_shift * 1e3, "meV", ".3f")
show("  quadratic strain term, slab model", quadratic * 1e3, "meV", ".3f")
show("  vibrations (3 modes, 50 meV, softening 2)", vibration_shift * 1e3,
     "meV", ".3f")
show("  desorption time (2 eV, 1e13 per s)", desorption_time, "s", ".1e")
show("  biaxial modulus (E 170 GPa, nu 0.39)", biaxial_modulus, "GPa", ".0f")
show("  film stress", biaxial_modulus * STRAIN, "GPa", ".2f")
show("  adsorption strain of free 10 nm film", -self_strain * 100, "%", ".4f")
print("every check passed")
```

Running it gives:

```
Slab model, xx strain, 2x2 cell (generic pair forces)
  d[E(1)-E(0)]/d eps: 0.6250 eV
  A0[tau(1)-tau(0)] from virial: 0.6250 eV
  d[E(2)-E(1)]/d eps: -0.2872 eV
  A0[tau(2)-tau(1)] from virial: -0.2871 eV
  clean-slab virial, 4 layers: 8.6897 eV
  clean-slab virial, 6 layers: 14.0310 eV
  adsorbate virial change, 6 layers: 0.6253 eV
Lattice gas inputs (rough, O on Pt(111)-like surface)
  site spacing: 0.277 nm
  site density: 15.049 nm^-2
  temperature: 500 K
  kT: 43.09 meV
  site energy: -1.00 eV
  site energy per strain component: -1.50 eV
  neighbour repulsion: 0.15 eV
  repulsion decay length: 0.10 nm
  coverage: 0.25
  equibiaxial strain: 1.0 %
Maxwell relation and worked example
  largest closed-cell mismatch, all N: 1.1e-07 eV
  adsorbate density n: 3.762 nm^-2
  mu at zero strain: -0.8830 eV
  adsorption-induced stress: -0.9252 N/m
  d mu/d eps_xx at fixed n: -1.70470 eV
  d tau_xx/d n at fixed strain: -1.70470 eV
  d mu/d eps, equibiaxial: -3.40940 eV
  dilute-limit d tau_xx/d n: -1.50000 eV
  secant tau change / n: -1.53488 eV
  mu shift, direct: -34.037 meV
  mu shift, linear from stress slope: -34.094 meV
  mu shift, linear from secant: -30.698 meV
  strained coverage at fixed mu, direct: 0.27200
  strained coverage at fixed mu, linear: 0.27001
  d mu/d eps_xx at fixed actual density: -1.27878 eV
  density term Gamma d mu/d Gamma: 0.42591 eV
  mu shift at fixed actual density: -25.942 meV
  mobile gas slope at fixed n: -1.00006 kT
  mobile gas slope, fixed actual density: -0.00006 kT
Sizes of neglected effects at the example strain
  mu shift in larger 4x5 cell: -32.637 meV
  farther neighbours, mean field: -2.619 meV
  quadratic strain term, slab model: -1.205 meV
  vibrations (3 modes, 50 meV, softening 2): -5.833 meV
  desorption time (2 eV, 1e13 per s): 1.4e+07 s
  biaxial modulus (E 170 GPa, nu 0.39): 279 GPa
  film stress: 2.79 GPa
  adsorption strain of free 10 nm film: 0.0332 %
every check passed
```
